# Why an averaged polarisation factor fails in dynamical epilayer diffraction: test program

```python
"""Unpolarised X-ray rocking curve of an epilayer on a thick crystal.

Result under test: the reflectivity is the mean of the separately computed
sigma and pi reflectivities, R = (|X(1)|^2 + |X(Cpi)|^2)/2, Cpi = |cos 2 theta_B|,
and no single polarisation factor C in the dynamical amplitude X(C) replaces it.

Symbols: chi0, chih = mean and Bragg Fourier components of the susceptibility
(positive imaginary part absorbs); sB = sine of the Bragg angle of a material;
k = 2 pi / wavelength; eta = deviation from the Bragg condition with refraction;
X = diffracted over incident amplitude. Lengths in nm, angles in rad unless named.
The direct solver treats the crystal as a periodic stratified medium and solves
Maxwell's equations for s and p waves; it contains no polarisation factor.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

ARCSEC = np.pi / 180 / 3600
wavelength = 0.154
lattice = 0.565
mismatch = 6e-4            # perpendicular, layer relative to substrate
n_periods = 3500           # layer thickness in diffracting-plane spacings
k = 2 * np.pi / wavelength
d_sub = lattice / 4
sB_sub = wavelength / (2 * d_sub)
sB_lay = sB_sub / (1 + mismatch)
thetaB = np.arcsin(sB_sub)
substrate = (-2.9e-5 + 0.9e-6j, -1.8e-5 + 0.8e-6j, sB_sub)
layer = (-2.8e-5 + 0.8e-6j, -1.7e-5 + 0.7e-6j, sB_lay)
thickness = n_periods * d_sub * (1 + mismatch)
C_pi = abs(np.cos(2 * thetaB))
C_mean = (1 + C_pi) / 2
C_rms = np.sqrt((1 + C_pi**2) / 2)


# ---------- two-beam dynamical theory ----------
def deviation(theta, material):
    chi0, _, sB = material
    return 2 * chi0 + 4 * sB * (np.sin(theta) - sB)


def thick_crystal(eta, C, chih):
    s = np.sqrt(eta**2 - 4 * C**2 * chih**2 + 0j)
    s = np.where(s.imag < 0, -s, s)
    return (-eta + s) / (2 * C * chih)


def two_beam(theta, C, t=thickness):
    X = thick_crystal(deviation(theta, substrate), C, substrate[1])
    eta, chih, sB = deviation(theta, layer), layer[1], layer[2]
    s = np.sqrt(eta**2 - 4 * C**2 * chih**2 + 0j)
    tangent = np.tan(k * s * t / (4 * sB))
    top = s * X + 1j * (eta * X + 2 * C * chih) * tangent
    bottom = s - 1j * (eta + 2 * C * chih * X) * tangent
    return np.abs(top / bottom)**2


def averaged(theta, t=thickness):
    return (two_beam(theta, 1.0, t) + two_beam(theta, C_pi, t)) / 2


# ---------- direct solution of Maxwell's equations ----------
def period_matrix(theta, pol, material, slices=128):
    """Carries (field, scaled derivative) upward through one lattice period."""
    chi0, chih, sB = material
    dz = wavelength / (2 * sB) / slices
    cos2 = np.cos(theta)**2
    P = np.tile(np.eye(2, dtype=complex), (len(theta), 1, 1))
    for j in range(slices):
        eps = 1 + chi0 + 2 * chih * np.cos(2 * np.pi * (j + 0.5) / slices)
        if pol == "s":
            p, q = 1.0 + 0 * cos2, eps - cos2
        else:
            p, q = eps + 0 * cos2, 1 - cos2 / eps
        kappa = np.sqrt(p * q + 0j)
        phase = -k * kappa * dz
        S = np.empty_like(P)
        S[:, 0, 0] = S[:, 1, 1] = np.cos(phase)
        S[:, 0, 1] = 1j * p / kappa * np.sin(phase)
        S[:, 1, 0] = 1j * q / kappa * np.sin(phase)
        P = P @ S
    return P


def maxwell_amplitude(theta, pol, film, periods, below=None):
    theta = np.atleast_1d(theta)
    gamma = np.sin(theta)
    if below is None:                      # vacuum under the film
        field = np.stack([np.ones_like(gamma), gamma], axis=1).astype(complex)
    else:                                  # Bloch wave decaying into the crystal
        values, vectors = np.linalg.eig(period_matrix(theta, pol, below))
        pick = np.argmax(np.abs(values), axis=1)
        field = vectors[np.arange(len(theta)), :, pick]
    M = np.linalg.matrix_power(period_matrix(theta, pol, film), periods)
    u, v = np.einsum("nij,nj->in", M, field)
    return (gamma * u - v) / (gamma * u + v)


# Two-beam curves, both polarisations, against the direct solution
test_theta = thetaB + ARCSEC * np.linspace(-130, 60, 191)
r_s = maxwell_amplitude(test_theta, "s", layer, n_periods, substrate)
r_p = maxwell_amplitude(test_theta, "p", layer, n_periods, substrate)
err_s = np.max(np.abs(np.abs(r_s)**2 - two_beam(test_theta, 1.0)))
err_p = np.max(np.abs(np.abs(r_p)**2 - two_beam(test_theta, C_pi)))
# tolerance: neglected angle dependence of C and sB is of relative order 1e-3
assert err_s < 3e-3 and err_p < 3e-3, (err_s, err_p)
direct_mean = (np.abs(r_s)**2 + np.abs(r_p)**2) / 2
gap_mean = np.max(np.abs(two_beam(test_theta, C_mean) - direct_mean))
gap_rms = np.max(np.abs(two_beam(test_theta, C_rms) - direct_mean))
assert min(gap_mean, gap_rms) > 0.05

# Ensemble of polarisation states, output field built as a space vector
i_test = int(np.argmax(direct_mean))
th = test_theta[i_test]
sigma = np.array([0.0, 1.0, 0.0])
pi_out = np.cross([np.cos(th), 0.0, -np.sin(th)], sigma)


def detected(a, b):
    out = a * r_s[i_test] * sigma + b * r_p[i_test] * pi_out
    return np.sum(np.abs(out)**2)


nodes, weights = np.polynomial.legendre.leggauss(8)
ensemble = 0.0
for x, w in zip(nodes, weights):
    for phi in 2 * np.pi * np.arange(8) / 8:
        state = (np.sqrt((1 + x) / 2), np.sqrt((1 - x) / 2) * np.exp(1j * phi))
        ensemble += w / 2 / 8 * detected(*state)
linear45 = detected(np.sqrt(0.5), np.sqrt(0.5))
assert abs(ensemble - direct_mean[i_test]) < 1e-10
assert abs(linear45 - ensemble) < 1e-10


# Lossless thick crystal in units |chih| = 1 (tiny absorption selects the branch)
def lossless(eta, C):
    return float(np.abs(thick_crystal(eta + 2e-7j, C, -1.0))**2)


def area(C):
    edge = 2 * C
    cuts = [0, edge, 3 * edge, 30 * edge, 1000 * edge]
    total = sum(quad(lossless, a, b, args=(C,), limit=400)[0]
                for a, b in zip(cuts[:-1], cuts[1:]))
    return 2 * (total + edge**2 / (4 * cuts[-1]))


area_s, area_p, area_m, area_r = (area(c) for c in (1.0, C_pi, C_mean, C_rms))
assert abs(area_s - 16 / 3) < 2e-3 and abs(area_p - 16 / 3 * C_pi) < 2e-3
assert abs((area_s + area_p) / 2 - area_m) < 2e-3
far = 200.0
C_wing = far * np.sqrt((lossless(far, 1.0) + lossless(far, C_pi)) / 2)
assert abs(C_wing - C_rms) < 1e-3
eta_mid = 1.2              # inside the sigma plateau, outside the pi plateau
assert 2 * C_pi < eta_mid < 2 * C_mean
R_mid = (lossless(eta_mid, 1.0) + lossless(eta_mid, C_pi)) / 2
R_mid_single = lossless(eta_mid, C_mean)
y = eta_mid / (2 * C_pi)
assert abs(R_mid - (1 + (y - np.sqrt(y * y - 1))**2) / 2) < 1e-4
assert R_mid_single > 0.999
inside = 1.9 * C_pi
assert (lossless(inside, 1.0) + lossless(inside, C_pi)) / 2 > 0.999

# Lossless slab in vacuum at its Bragg centre: direct solution against tanh^2
slab = (-2.9e-5 + 0j, -1.8e-5 + 0j, sB_sub)
centre = np.arcsin(np.sqrt(sB_sub**2 - slab[0].real))
slab_rows = []
for periods in (700, 7000, 21000, 70000):
    t_slab = periods * d_sub
    A = k * abs(slab[1]) * t_slab / (2 * sB_sub)
    Rs = abs(maxwell_amplitude(centre, "s", slab, periods)[0])**2
    Rp = abs(maxwell_amplitude(centre, "p", slab, periods)[0])**2
    assert abs(Rs - np.tanh(A)**2) < 1e-3
    assert abs(Rp - np.tanh(C_pi * A)**2) < 1e-3
    slab_rows.append((t_slab, A, np.arctanh(np.sqrt((Rs + Rp) / 2)) / A))
assert abs(slab_rows[0][2] - C_rms) < 3e-3
C_thick = C_pi + np.log(2) / (2 * slab_rows[-1][1])
assert abs(slab_rows[-1][2] - C_thick) < 5e-3

# ---------- worked example ----------
offset = np.linspace(-250, 150, 4001)      # arcsec from substrate Bragg angle
theta = thetaB + ARCSEC * offset
in_layer = (offset > -120) & (offset < -40)
in_sub = (offset > -15) & (offset < 30)
curves = {"sigma": two_beam(theta, 1.0), "pi": two_beam(theta, C_pi),
          "true mean": averaged(theta), "C mean": two_beam(theta, C_mean),
          "C rms": two_beam(theta, C_rms)}


def peaks(R):
    return np.array([R[in_layer].max(), R[in_sub].max()])


def best_C(window):
    target = curves["true mean"][window]
    fit = minimize_scalar(
        lambda C: np.sum((two_beam(theta[window], C) - target)**2),
        bounds=(0.3, 1.1), method="bounded")
    return fit.x, np.max(np.abs(two_beam(theta[window], fit.x) - target))


best_layer, left_layer = best_C(in_layer)
best_sub, left_sub = best_C(in_sub)
assert abs(best_layer - best_sub) > 0.02 and left_sub > 0.05
height = peaks(curves["true mean"])[0]
t_wrong = brentq(lambda t: two_beam(theta[in_layer], C_mean, t).max() - height,
                 0.7 * thickness, 1.6 * thickness)
assert t_wrong > 1.03 * thickness

# ---------- size of neglected effects (rough inputs) ----------
poisson, wafer_nm, beam_nm = 0.31, 3.5e5, 1e6
divergence, band = 12.0, 1e-4              # arcsec; relative wavelength spread
misfit = mismatch * (1 - poisson) / (1 + poisson)
dispersion = band * np.tan(thetaB) / ARCSEC
radius_nm = wafer_nm**2 / (6 * misfit * thickness)
curvature = beam_nm / sB_sub / radius_nm / ARCSEC
blur = np.sqrt(divergence**2 + dispersion**2 + curvature**2)
grid = np.arange(-600, 601) * (offset[1] - offset[0])
kernel = np.exp(-4 * np.log(2) * (grid / blur)**2)
kernel /= kernel.sum()
blurred = {name: peaks(np.convolve(R, kernel, mode="same"))
           for name, R in curves.items()}
rel_mean = blurred["C mean"] / blurred["true mean"] - 1
rel_rms = blurred["C rms"] / blurred["true mean"] - 1
assert rel_mean[0] < -0.08 and rel_rms[1] > 0.03

burgers = lattice / np.sqrt(2)
critical = 100.0
for _ in range(200):                       # force balance, 60 degree dislocations
    critical = (burgers * (1 - poisson / 4) / (4 * np.pi * misfit * (1 + poisson))
                * (np.log(critical / burgers) + 1))
sin_cond = wavelength / (2 * 0.566 / np.sqrt(8))   # Ge 220 conditioner
C_cond = 1 - 2 * sin_cond**2
pi_share = C_cond**2 / (1 + C_cond**2)
partial = (1 - pi_share) * curves["sigma"] + pi_share * curves["pi"]
thermal = np.exp(-0.006 / (4 * d_sub**2))  # rough B factor 0.006 nm^2
hot_true = (two_beam(theta, thermal) + two_beam(theta, thermal * C_pi)) / 2
hot_gap = peaks(two_beam(theta, thermal * C_mean))[0] / peaks(hot_true)[0] - 1

energy = const.h * const.c / (wavelength * 1e-9) / const.e / 1e3
print(f"wavelength {wavelength} nm, photon energy {energy:.3f} keV")
print(f"substrate lattice parameter {lattice} nm, plane spacing {d_sub:.5f} nm")
print(f"Bragg angle {np.degrees(thetaB):.3f} deg, layer thickness {thickness:.1f} nm")
print(f"perpendicular mismatch {mismatch:.1e}, relaxed misfit {misfit:.2e}")
print(f"substrate chi0 {substrate[0]:.2e}, chih {substrate[1]:.2e}")
print(f"layer     chi0 {layer[0]:.2e}, chih {layer[1]:.2e}")
print(f"C_pi {C_pi:.4f}, arithmetic mean C {C_mean:.4f}, rms C {C_rms:.4f}")
print(f"two-beam minus Maxwell, largest: sigma {err_s:.1e}, pi {err_p:.1e}")
print(f"single C minus Maxwell mean, largest: mean C {gap_mean:.3f}, rms C {gap_rms:.3f}")
print(f"test angle {(th - thetaB) / ARCSEC:.1f} arcsec: ensemble R {ensemble:.5f}, "
      f"45 deg linear R {linear45:.5f}")
print("lossless thick crystal, eta and area in units of |chih|:")
print(f"  area sigma {area_s:.4f}, pi {area_p:.4f}, their mean {(area_s+area_p)/2:.4f}")
print(f"  area with mean C {area_m:.4f}, with rms C {area_r:.4f}")
print(f"  C needed in the wings (eta = {far:.0f}): {C_wing:.4f}")
print(f"  at eta = {eta_mid}: true mean R {R_mid:.4f}, mean C gives {R_mid_single:.4f}")
print("lossless slab: thickness nm, A, C needed for the peak height")
for t_slab, A, C_need in slab_rows:
    print(f"  {t_slab:9.1f}  {A:.4f}  {C_need:.4f}")
print(f"  thick-slab estimate for the last row {C_thick:.4f}")
print("example peaks: layer R, layer angle arcsec, substrate R, angle arcsec")
for name, R in curves.items():
    a_l = offset[in_layer][np.argmax(R[in_layer])]
    a_s = offset[in_sub][np.argmax(R[in_sub])]
    print(f"  {name:9s} {peaks(R)[0]:.5f} {a_l:7.1f}  {peaks(R)[1]:.5f} {a_s:6.1f}")
for name in ("C mean", "C rms"):
    e = 100 * (peaks(curves[name]) / peaks(curves["true mean"]) - 1)
    print(f"  {name} error: layer {e[0]:+.2f} %, substrate {e[1]:+.2f} %")
print(f"best single C: layer window {best_layer:.4f}, largest misfit in R {left_layer:.5f}")
print(f"best single C: substrate window {best_sub:.4f}, largest misfit in R {left_sub:.4f}")
print(f"thickness from layer height with mean C {t_wrong:.1f} nm, "
      f"error {100 * (t_wrong / thickness - 1):+.1f} %")
print(f"widths: divergence {divergence:.1f}, wavelength spread {dispersion:.1f}, "
      f"curvature {curvature:.1f} arcsec")
print(f"wafer radius {radius_nm * 1e-9:.1f} m, total blur {blur:.1f} arcsec")
print(f"blurred true peaks: layer {blurred['true mean'][0]:.5f}, "
      f"substrate {blurred['true mean'][1]:.5f}")
print(f"blurred mean-C error: layer {100*rel_mean[0]:+.2f} %, substrate {100*rel_mean[1]:+.2f} %")
print(f"blurred rms-C error: layer {100*rel_rms[0]:+.2f} %, substrate {100*rel_rms[1]:+.2f} %")
print(f"critical thickness for relaxation {critical:.0f} nm")
print(f"conditioner C {C_cond:.3f}, estimated pi share of beam {pi_share:.3f}")
print(f"layer peak with that share {peaks(partial)[0]:.5f}, "
      f"change {100 * (peaks(partial)[0] / height - 1):+.1f} %")
print(f"thermal factor on chih {thermal:.3f}, layer peak {peaks(hot_true)[0]:.5f}, "
      f"mean-C error {100 * hot_gap:+.2f} %")
assert critical > thickness
print("every check passed")
```

Printed output:

```
wavelength 0.154 nm, photon energy 8.051 keV
substrate lattice parameter 0.565 nm, plane spacing 0.14125 nm
Bragg angle 33.034 deg, layer thickness 494.7 nm
perpendicular mismatch 6.0e-04, relaxed misfit 3.16e-04
substrate chi0 -2.90e-05+9.00e-07j, chih -1.80e-05+8.00e-07j
layer     chi0 -2.80e-05+8.00e-07j, chih -1.70e-05+7.00e-07j
C_pi 0.4057, arithmetic mean C 0.7028, rms C 0.7631
two-beam minus Maxwell, largest: sigma 2.8e-04, pi 2.0e-04
single C minus Maxwell mean, largest: mean C 0.312, rms C 0.343
test angle 6.0 arcsec: ensemble R 0.80709, 45 deg linear R 0.80709
lossless thick crystal, eta and area in units of |chih|:
  area sigma 5.3333, pi 2.1635, their mean 3.7484
  area with mean C 3.7484, with rms C 4.0697
  C needed in the wings (eta = 200): 0.7631
  at eta = 1.2: true mean R 0.5758, mean C gives 1.0000
lossless slab: thickness nm, A, C needed for the peak height
       98.9  0.0666  0.7627
      988.7  0.6660  0.7316
     2966.2  1.9981  0.5946
     9887.5  6.6602  0.4580
  thick-slab estimate for the last row 0.4577
example peaks: layer R, layer angle arcsec, substrate R, angle arcsec
  sigma     0.09270   -71.1  0.89572    3.0
  pi        0.01611   -71.1  0.75113    6.0
  true mean 0.05440   -71.1  0.80803    5.8
  C mean    0.04731   -71.1  0.84337    4.8
  C rms     0.05545   -71.1  0.85525    4.5
  C mean error: layer -13.03 %, substrate +4.37 %
  C rms error: layer +1.92 %, substrate +5.84 %
best single C: layer window 0.7577, largest misfit in R 0.00033
best single C: substrate window 0.6874, largest misfit in R 0.3051
thickness from layer height with mean C 533.4 nm, error +7.8 %
widths: divergence 12.0, wavelength spread 13.4, curvature 2.9 arcsec
wafer radius 130.6 m, total blur 18.2 arcsec
blurred true peaks: layer 0.04869, substrate 0.27717
blurred mean-C error: layer -13.34 %, substrate +2.21 %
blurred rms-C error: layer +1.65 %, substrate +11.07 %
critical thickness for relaxation 588 nm
conditioner C 0.704, estimated pi share of beam 0.331
layer peak with that share 0.06733, change +23.8 %
thermal factor on chih 0.928, layer peak 0.04718, mean-C error -13.32 %
every check passed
```
